**Field-insensitive transitions of the bismuth donor in silicon**

The program diagonalises the 20-level Hamiltonian of an electron spin 1/2 coupled to a nuclear spin 9/2, with hyperfine coupling A = 1475 MHz, in a static field B. Here m is the total spin projection along the field. Between m = −1 and m = −2 it finds two transitions with stationary frequency: type a at 79.96 mT and 7030.9 MHz, and type b at 79.84 mT and 7032.0 MHz. Assertions compare the closed formulas for the levels, minima, curvature and transition strengths with results from the full matrix. A search over all pairs whose m differs by one, from 1 to 200 mT, finds eight stationary transitions. Further assertions cover the response to A and g, the broadening by a frozen silicon-29 field, and a driven π pulse. For type a the output shows an rms width of about 2.5 kHz, which holds only for a silicon-29 field treated as classical and frozen. Flip-flops between the electron and the silicon-29 spins, which the program leaves out, bring the magnetic width in natural silicon to roughly 10–25 kHz. Rough estimates of strain and electric-field shifts reach several MHz.

## Verification by program

```python
# Result under test: a Si:Bi donor (S=1/2, I=9/2) with H/h = ge*B*Sz - gn*B*Iz + A*S.I
# has two transitions between total projections m=-1 and m=-2 whose frequency is
# stationary in field near 80 mT and 7.03 GHz. With s(m)=sqrt(25-m^2) and
# x=(ge+gn)B/A, the minimum without the small nuclear term is at
#   x0 = -[m s(m-1)+(m-1)s(m)]/[s(m)+s(m-1)],  f0=(A/2)sqrt(1+[s(m)+s(m-1)]^2).
# Frequencies are in MHz, fields in T, times in microseconds inside the program.
# Type a: the upper level has the larger m; type b: the upper level has the smaller m.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

A0 = 1475.0
g_electron, g_nuclear = 2.000, 0.91
GE = g_electron * const.physical_constants['Bohr magneton in Hz/T'][0] / 1e6
GN = g_nuclear * const.physical_constants['nuclear magneton in MHz/T'][0]


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), plus


sz, sp = spin_matrices(0.5)
iz, ip = spin_matrices(4.5)
Sz, Sp = np.kron(sz, np.eye(10)), np.kron(sp, np.eye(10))
Iz, Ip = np.kron(np.eye(2), iz), np.kron(np.eye(2), ip)
Sx, Ix, Fz = (Sp + Sp.T) / 2, (Ip + Ip.T) / 2, Sz + Iz
SdotI = Sz @ Iz + (Sp @ Ip.T + Sp.T @ Ip) / 2


def solve(B, A=A0, ge=GE, bz=0.0, bx=0.0):
    """Levels and states; bz and bx are extra fields felt by the electron only."""
    H = ge * ((B + bz) * Sz + bx * Sx) - GN * B * Iz + A * SdotI
    return np.linalg.eigh(H)


def level_slopes(B, A=A0, ge=GE):
    _, V = solve(B, A, ge)
    return np.einsum('ij,ij->j', V, (ge * Sz - GN * Iz) @ V)


def frequency(lo, hi, B, **kw):
    E, _ = solve(B, **kw)
    return E[hi] - E[lo]


def stationary(lo, hi, left, right, A=A0, ge=GE):
    def slope(B):
        d = level_slopes(B, A, ge)
        return d[hi] - d[lo]
    return brentq(slope, left, right, xtol=1e-14)


def s(m):
    return np.sqrt(25.0 - m * m)


def r(m, x):
    return np.sqrt(x * x + 2 * m * x + 25.0)


def closed_minimum(m):
    x = -(m * s(m - 1) + (m - 1) * s(m)) / (s(m) + s(m - 1))
    f = A0 / 2 * np.sqrt(1 + (s(m) + s(m - 1))**2)
    curv = (GE + GN)**2 / (2 * A0) * (s(m)**2 / r(m, x)**3
                                    + s(m - 1)**2 / r(m - 1, x)**3)
    return x, x * A0 / (GE + GN), f, curv


# All twenty levels: full matrix against the block solution.
for B in (0.03, 0.08, 0.15):
    x = (GE + GN) * B / A0
    formula = [-A0 / 4 - GN * B * m + sign * A0 / 2 * r(m, x)
               for m in range(-4, 5) for sign in (-1, 1)]
    formula += [-A0 / 4 - 5 * GN * B + A0 / 2 * (5 + x),
                -A0 / 4 + 5 * GN * B + A0 / 2 * (5 - x)]
    assert np.allclose(np.sort(formula), solve(B)[0], atol=1e-7, rtol=0)

# Level labels, then a search over every pair whose m differs by one.
_, V = solve(0.08)
labels = np.rint(np.einsum('ij,ij->j', V, Fz @ V)).astype(int)
assert list(labels) == list(range(4, -5, -1)) + list(range(-5, 6))
grid = np.linspace(0.001, 0.2, 200)
slopes = np.array([level_slopes(B) for B in grid])
found = []
for lo in range(20):
    for hi in range(lo + 1, 20):
        if abs(labels[hi] - labels[lo]) != 1:
            continue
        d = slopes[:, hi] - slopes[:, lo]
        for k in np.where(d[:-1] * d[1:] < 0)[0]:
            B = stationary(lo, hi, grid[k], grid[k + 1])
            found.append((max(labels[lo], labels[hi]),
                          int(labels[hi] - labels[lo]), B, frequency(lo, hi, B)))
assert len(found) == 8
assert {(int(q[0]), q[1]) for q in found} == {(m, t) for m in (0, -1, -2, -3)
                                             for t in (1, -1)}
for m, kind, B, f in found:
    _, B_ref, f_ref, curv = closed_minimum(m)
    assert abs((B - B_ref) / (kind * GN / curv) - 1) < 0.01
    assert abs(f - (f_ref - kind * GN * B_ref)) < 1e-3

# The requested pair: m = -1 and -2.
x0, B0, f0, curvature = closed_minimum(-1)
lo_a, hi_a, lo_b, hi_b = 6, 13, 5, 12
Ba, Bb = stationary(lo_a, hi_a, .07, .09), stationary(lo_b, hi_b, .07, .09)
fa, fb = frequency(lo_a, hi_a, Ba), frequency(lo_b, hi_b, Bb)
step = 1e-4
second = (frequency(lo_a, hi_a, Ba + step) - 2 * fa
          + frequency(lo_a, hi_a, Ba - step)) / step**2
assert second > 0 and abs(second / curvature - 1) < 2e-3
split = frequency(lo_b, hi_b, Ba) - fa
assert abs(split - 2 * GN * Ba) < 1e-8

# Electron polarisation and transition strength at the common minimum.
_, V = solve(B0)
sin_theta = s(-1) / r(-1, x0)
pol = np.einsum('ij,ij->j', V, Sz @ V)
assert abs(pol[hi_a] - pol[lo_a]) < 1e-9 and abs(pol[hi_b] - pol[lo_b]) < 1e-9
sx_a = abs(V[:, hi_a] @ Sx @ V[:, lo_a])
sx_b = abs(V[:, hi_b] @ Sx @ V[:, lo_b])
assert abs(sx_a - sin_theta / 4) < 1e-9 and abs(sx_b - sin_theta / 4) < 1e-9
assert abs(V[:, hi_a] @ Sp.T @ V[:, lo_a]) < 1e-9
assert abs(V[:, hi_b] @ Sp @ V[:, lo_b]) < 1e-9

# Response to A, and independence of the mean minimum frequency from g.
dA = 0.01
dfdA = (frequency(lo_a, hi_a, Ba, A=A0 + dA)
        - frequency(lo_a, hi_a, Ba, A=A0 - dA)) / (2 * dA)
assert abs(dfdA - fa / A0) < 1e-6
ge_alt = 0.99 * GE
Ba_alt = stationary(lo_a, hi_a, .07, .09, ge=ge_alt)
Bb_alt = stationary(lo_b, hi_b, .07, .09, ge=ge_alt)
mean_alt = (frequency(lo_a, hi_a, Ba_alt, ge=ge_alt)
            + frequency(lo_b, hi_b, Bb_alt, ge=ge_alt)) / 2
assert abs(mean_alt - (fa + fb) / 2) < 1e-4 and Ba_alt - Ba > 5e-4

# Classical frozen silicon-29 field on the electron: Gaussian average by quadrature.
# Electron-silicon-29 flip-flops are left out; in natural silicon they dominate the width.
fwhm = 0.4e-3
sigma = fwhm / (2 * np.sqrt(2 * np.log(2)))
nodes, weights = np.polynomial.hermite_e.hermegauss(9)
weights = weights / weights.sum()
shifts = np.array([frequency(lo_a, hi_a, Ba, bz=sigma * z) - fa for z in nodes])
spread = np.sqrt(weights @ shifts**2 - (weights @ shifts)**2)
linear_part, quadratic_part = GN * sigma, curvature * sigma**2 / np.sqrt(2)
assert abs(spread / np.hypot(linear_part, quadratic_part) - 1) < 0.02
b_perp = np.sqrt(2) * sigma
transverse = frequency(lo_a, hi_a, Ba, bx=b_perp) - fa
transverse_free = GE * (np.hypot(Ba, b_perp) - Ba)
assert abs(transverse) < 2e-3 * transverse_free

# Driven evolution of all twenty levels under a linearly polarised field.
B1 = 1e-5
E, V = solve(Ba)
drive = V.T @ (GE * Sx - GN * Ix) @ V * B1
rabi_a, rabi_b = abs(drive[hi_a, lo_a]), abs(drive[hi_b, lo_b])
t_pi = 1 / (2 * rabi_a)
n_steps = 64
dt = 1 / (fa * n_steps)
U = np.eye(20, dtype=complex)
for k in range(n_steps):
    e, W = np.linalg.eigh(np.diag(E) + drive * np.cos(2 * np.pi * (k + .5) / n_steps))
    U = (W * np.exp(-2j * np.pi * e * dt)) @ W.T @ U
periods = int(round(t_pi * fa))
U = np.linalg.matrix_power(U, periods)
flip_a, flip_b = abs(U[hi_a, lo_a])**2, abs(U[hi_b, lo_b])**2
general = np.hypot(rabi_b, split)
flip_b_formula = (rabi_b / general * np.sin(np.pi * general * periods / fa))**2
partner_max = (rabi_b / general)**2
assert flip_a > 0.999 and abs(flip_b - flip_b_formula) < 1e-4

# Sizes of neglected effects from rough inputs.
temperature = 5.0
boltz = np.exp(-const.h * 1e6 * (E - E[0]) / (const.k * temperature))
boltz /= boltz.sum()
strain, strain_response = 1e-4, 6.0
strain_shift = fa * strain * strain_response
binding, mass_ratio, e_field = 0.071, 0.3, 1e6
radius = const.hbar / np.sqrt(2 * mass_ratio * const.m_e * binding * const.e)
stark_relative = (e_field * radius / binding)**2
density = 1e21
mu = g_electron * const.physical_constants['Bohr magneton'][0]
dipolar = const.mu_0 * mu**2 * density / (4 * np.pi * const.h)

print(f"Hyperfine coupling A: {A0:.0f} MHz")
print(f"Electron g: {g_electron:.3f}; nuclear g: {g_nuclear:.2f} (no unit)")
print(f"Electron gamma: {GE/1e3:.4f} MHz/mT")
print(f"Nuclear gamma: {GN:.3f} kHz/mT")
print(f"Zero-field splitting 5A: {5*A0:.0f} MHz")
print(f"x0: {x0:.5f} (no unit)")
print(f"r(-1), r(-2) at x0: {r(-1,x0):.5f}, {r(-2,x0):.5f} (no unit)")
print(f"Common minimum without nuclear term: {B0*1e3:.3f} mT, {f0:.3f} MHz")
print(f"Type a minimum: {Ba*1e3:.3f} mT, {fa:.3f} MHz")
print(f"Type b minimum: {Bb*1e3:.3f} mT, {fb:.3f} MHz")
print(f"Type a minimum: {fa/1e3:.4f} GHz")
print(f"Nuclear shift of each minimum: {GN/curvature*1e3:.4f} mT")
print(f"Frequency separation b-a at type a field: {split:.4f} MHz")
print(f"Curvature, formula: {curvature/1e3:.4f} kHz/mT^2")
print(f"Curvature, finite difference: {second/1e3:.4f} kHz/mT^2")
for m in (0, -1, -2, -3):
    _, b, f, _ = closed_minimum(m)
    print(f"Pair m={m},{m-1}: minimum {b*1e3:.2f} mT, {f:.1f} MHz")
print(f"Stationary transitions found up to 200 mT: {len(found)} (count)")
print(f"sin(theta) at minimum: {sin_theta:.5f} (no unit)")
print(f"|Sx| of a, b: {sx_a:.5f}, {sx_b:.5f} (free spin 1/2: {sp[0,1]/2:.1f})")
print(f"<Sz> in both levels of a: {pol[lo_a]:.5f}, {pol[hi_a]:.5f} (no unit)")
print(f"df/dA at type a minimum: {dfdA:.5f} (no unit)")
print(f"Field error 0.1 mT, shift at minimum: {curvature*1e-8/2*1e3:.3f} kHz")
print(f"Field error 0.1 mT, free electron: {GE*1e-4:.3f} MHz")
print(f"Silicon-29 full width, rough input: {fwhm*1e3:.1f} mT")
print(f"Silicon-29 rms field: {sigma*1e3:.4f} mT")
print(f"Free-electron rms broadening: {GE*sigma:.3f} MHz")
print(f"Type a rms broadening, classical field only: {spread*1e3:.3f} kHz")
print(f"  linear part: {linear_part*1e3:.3f} kHz")
print(f"  quadratic part: {quadratic_part*1e3:.3f} kHz")
print(f"Transverse-field shift, type a: {transverse*1e6:.2f} Hz")
print(f"Transverse-field shift, free electron: {transverse_free*1e3:.2f} kHz")
print(f"Linear drive amplitude: {B1*1e3:.2f} mT")
print(f"Rabi frequency: {rabi_a*1e3:.2f} kHz; pi pulse: {t_pi:.3f} us")
print(f"Pi-pulse transfer, 20-level evolution: {flip_a:.5f} (no unit)")
print(f"Partner excitation, evolution: {flip_b:.2e} (no unit)")
print(f"Partner excitation, upper bound: {partner_max:.2e} (no unit)")
print(f"Temperature: {temperature:.0f} K")
print(f"Population difference, type a: {boltz[lo_a]-boltz[hi_a]:.5f} of donors")
print(f"Volume strain: {strain:.0e}; response of A: {strain_response:.0f} (rough)")
print(f"Strain shift size: {strain_shift:.2f} MHz")
print(f"Binding: {binding:.3f} eV; mass: {mass_ratio:.1f} m_e (rough inputs)")
print(f"Donor radius estimate: {radius*1e9:.2f} nm")
print(f"Electric field: {e_field/1e8:.2f} MV/cm")
print(f"Stark relative change of A, order only: {stark_relative:.1e}")
print(f"Stark shift size, order only: {fa*stark_relative:.1f} MHz")
print(f"Donor density: {density/1e6:.0e} cm^-3")
print(f"Donor dipolar coupling scale: {dipolar:.0f} Hz")
print("success")
```

It prints:

```
Hyperfine coupling A: 1475 MHz
Electron g: 2.000; nuclear g: 0.91 (no unit)
Electron gamma: 27.9925 MHz/mT
Nuclear gamma: 6.937 kHz/mT
Zero-field splitting 5A: 7375 MHz
x0: 1.51669 (no unit)
r(-1), r(-2) at x0: 4.92615, 4.60799 (no unit)
Common minimum without nuclear term: 79.898 mT, 7031.431 MHz
Type a minimum: 79.961 mT, 7030.876 MHz
Type b minimum: 79.836 mT, 7031.985 MHz
Type a minimum: 7.0309 GHz
Nuclear shift of each minimum: 0.0628 mT
Frequency separation b-a at type a field: 1.1093 MHz
Curvature, formula: 110.3912 kHz/mT^2
Curvature, finite difference: 110.3917 kHz/mT^2
Pair m=0,-1: minimum 26.61 mT, 7337.7 MHz
Pair m=-1,-2: minimum 79.90 mT, 7031.4 MHz
Pair m=-2,-3: minimum 133.49 mT, 6372.5 MHz
Pair m=-3,-4: minimum 188.14 mT, 5214.9 MHz
Stationary transitions found up to 200 mT: 8 (count)
sin(theta) at minimum: 0.99448 (no unit)
|Sx| of a, b: 0.24862, 0.24862 (free spin 1/2: 0.5)
<Sz> in both levels of a: 0.05244, 0.05244 (no unit)
df/dA at type a minimum: 4.76670 (no unit)
Field error 0.1 mT, shift at minimum: 0.552 kHz
Field error 0.1 mT, free electron: 2.799 MHz
Silicon-29 full width, rough input: 0.4 mT
Silicon-29 rms field: 0.1699 mT
Free-electron rms broadening: 4.755 MHz
Type a rms broadening, classical field only: 2.541 kHz
  linear part: 1.178 kHz
  quadratic part: 2.252 kHz
Transverse-field shift, type a: 4.98 Hz
Transverse-field shift, free electron: 10.10 kHz
Linear drive amplitude: 0.01 mT
Rabi frequency: 69.62 kHz; pi pulse: 7.181 us
Pi-pulse transfer, 20-level evolution: 1.00000 (no unit)
Partner excitation, evolution: 1.25e-05 (no unit)
Partner excitation, upper bound: 3.92e-03 (no unit)
Temperature: 5 K
Population difference, type a: 0.00338 of donors
Volume strain: 1e-04; response of A: 6 (rough)
Strain shift size: 4.22 MHz
Binding: 0.071 eV; mass: 0.3 m_e (rough inputs)
Donor radius estimate: 1.34 nm
Electric field: 0.01 MV/cm
Stark relative change of A, order only: 3.5e-04
Stark shift size, order only: 2.5 MHz
Donor density: 1e+15 cm^-3
Donor dipolar coupling scale: 52 Hz
success
```
